\section*{Constrained RPA: Recovering W from U, with a Two-Band Wannier Model}

\section{What is being screened}

\textbf{Q.} You want to replace a solid by a model of a few target bands with an interaction $U$ that already contains screening by everything else. Before I accept any relation between $U$ and the fully screened $W$, tell me what the polarization is.

\textbf{A.} Take orthonormal local orbitals $i$ and an interaction energy $\frac12\sum_{ij}v_{ij}n_in_j$, with $v$ real, symmetric and positive definite. The one-electron states $\psi(i)$ are real, and their energies are given with the mean field included. I set $\hbar=1$, so frequencies are energies. A weak potential $\phi_j(t)$ mixes an occupied state $o$ with an empty state $e$. Let $a$ be the mixing amplitude, after the phase of $o$ is removed, and let
\[
D=\varepsilon_e-\varepsilon_o>0,\qquad \rho_i=\psi_o(i)\psi_e(i),\qquad f=\sum_j\rho_j\phi_j .
\]
First-order perturbation theory gives $i\dot a=Da+f$. With $a=a'+ia''$, the imaginary and real parts are
\[
\dot a'=Da'',\qquad -\dot a''=Da'+f .
\]
Hence $\ddot a'=-D^2a'-Df$. For time dependence $e^{-izt}$ this is $(D^2-z^2)a'=-Df$, or $a'=Df/(z^2-D^2)$. The density changes by $2\rho_ia'$ per spin. Two spins give $\delta n=P\phi$ with
\begin{equation}
P_{ij}(z)=\sum_{o,e}\frac{4D\,\rho_i\rho_j}{z^2-D^2}. \label{P}
\end{equation}
Mixing between two occupied states drops out: exchanging them reverses $D$ but not $\rho_i\rho_j$, so the two terms cancel. The retarded response has $z=\omega+i\eta$ with $\eta>0$.

\textbf{Q.} And how do $U$ and $W$ differ?

\textbf{A.} By which transitions may respond. Let $P_d$ contain the terms of (\ref{P}) in which both states are target states, and let $P_r$ contain all the others, so $P=P_d+P_r$. A test charge of density $n^{t}$ produces $vn^{t}$. In the random-phase approximation (RPA) the electrons respond as independent particles to the total potential, which includes the Hartree potential of the induced density:
\[
\phi=vn^{t}+v\,\delta n,\quad \delta n=P\phi
\quad\Longrightarrow\quad (1-vP)\phi=vn^{t}.
\]
So $\phi=Wn^{t}$. If only the mixing of occupied target states with empty target states is forbidden, $P$ is replaced by $P_r$ and $\phi=Un^{t}$:
\begin{equation}
W=(1-vP)^{-1}v,\qquad U=(1-vP_r)^{-1}v. \label{defs}
\end{equation}

\section{The identity}

\textbf{Q.} Screening is nonlinear in $P$. I doubt that it can be done in two instalments without cross terms between $P_d$ and $P_r$.

\textbf{A.} The cross terms are present, because the second instalment starts from $U$ and not from $v$. Write (\ref{defs}) as
\[
(1-vP_r)U=v,\qquad (1-vP_r-vP_d)W=v .
\]
Multiply the second equation from the left by $(1-vP_r)^{-1}$:
\[
W-(1-vP_r)^{-1}v\,P_dW=(1-vP_r)^{-1}v .
\]
The combination $(1-vP_r)^{-1}v$ is $U$ in both places. Therefore $W-UP_dW=U$, and
\begin{equation}
W=(1-UP_d)^{-1}U. \label{identity}
\end{equation}
The last inverse exists whenever the first two do, since
\[
1-UP_d=(1-vP_r)^{-1}(1-vP_r-vP_d)=(1-vP_r)^{-1}(1-vP)
\]
is a product of invertible matrices.

\textbf{Q.} What if I screen $U$ with the full $P$?

\textbf{A.} The same factorization gives $1-UP=(1-vP_r)^{-1}(1-vP_r-vP)$, so
\[
(1-UP)^{-1}U=(1-vP-vP_r)^{-1}v .
\]
The polarization is now $P_d+2P_r$: the rest transitions are counted twice.

\textbf{Q.} Can the inverses fail?

\textbf{A.} On the real axis they can, at the poles of the response. On the imaginary axis, $z=iy$, they cannot under the present assumptions. There $4D/(z^2-D^2)=-4D/(y^2+D^2)<0$, so $-P_d$ and $-P_r$ are positive semidefinite. Since $v$ is invertible here,
\[
W^{-1}=v^{-1}-P_r-P_d\ \ge\ U^{-1}=v^{-1}-P_r\ \ge\ v^{-1}>0
\]
as matrices. Inversion reverses the order, so $W\le U\le v$. This includes the static case $y=0$.

What (\ref{identity}) does not show is that RPA is accurate. It says that an RPA treatment of the target model with interaction $U(z)$ returns the RPA $W(z)$ of the full system. A better solution of the model need not return that $W$.

\section{Does it survive projection?}

\textbf{Q.} Your matrices live on all orbitals. A model has only Wannier functions of the target band. Why should the relation close there?

\textbf{A.} Because $P_d$ is built from products of target functions. Let real Wannier functions $w_R$ span the target band, and expand its states as $\psi_o=\sum_RT_{Ro}w_R$. Then
\[
\rho_i=\sum_{RR'}T_{Ro}T_{R'e}\,w_R(i)w_{R'}(i)=(S\tau)_i ,
\]
where $S_{i,RR'}=w_R(i)w_{R'}(i)$ and $\tau_{RR'}=T_{Ro}T_{R'e}$. Inserting this in (\ref{P}) gives
\[
P_d=S\pi S^{T},\qquad \pi=\sum_{o,e}\frac{4D\,\tau\tau^{T}}{z^2-D^2}.
\]
Put $S^T$ on the left and $S$ on the right of $W=U+UP_dW$, and define $X_t=S^TXS$:
\begin{equation}
W_t=U_t+U_t\,\pi\,W_t. \label{closure}
\end{equation}
Nothing outside the target space remains. The condition is that the states used in $P_d$ lie in the span of the $w_R$. If entangled bands violate it, (\ref{identity}) still holds for the chosen split, but this derivation of (\ref{closure}) is lost.

\textbf{Q.} May I keep the density--density terms alone?

\textbf{A.} Not as an identity. Equation (\ref{closure}) involves all products $w_Rw_{R'}$, including overlap charges with $R\ne R'$. For a 10-cell ring of the model below, all products give a static $W_{00}=1.4519$ eV, equal to the projection of the full $W$. Keeping the densities $w_R^2$ alone gives $1.4579$ eV, which is 0.4\% higher than the full result. The error is small in this case, but it is not rounding.

\section{Why U depends on frequency}

\textbf{Q.} A Hubbard parameter is a number. You have a function of $z$.

\textbf{A.} Its frequency dependence can be made explicit. Number the rest transitions by $s$, let $D$ now be the diagonal matrix of their energies, and define $\tilde\rho_{is}=2\rho_{is}\sqrt{D_s}$. Then $P_r=\tilde\rho(z^2-D^2)^{-1}\tilde\rho^{T}$. Set $X=(z^2-D^2)^{-1}\tilde\rho^TU$, so that $U=v+vP_rU$ reads $U=v+v\tilde\rho X$. Multiplying this by $\tilde\rho^T$ gives
\[
(z^2-D^2)X=\tilde\rho^Tv+\tilde\rho^Tv\tilde\rho X .
\]
Solving for $X$ and inserting it,
\begin{equation}
U=v+v\tilde\rho\,(z^2-C)^{-1}\tilde\rho^{T}v,\qquad C=D^2+\tilde\rho^Tv\tilde\rho. \label{poles}
\end{equation}
The matrix $C$ is real and symmetric, with eigenvalues $\Omega_s^2$. Projecting on the density $w_0^2$ and calling the couplings to the eigenvectors $g_s$,
\[
U_{00}(z)=v_{00}+\sum_s\frac{g_s^2}{z^2-\Omega_s^2}.
\]
Since $\tilde\rho^Tv\tilde\rho\ge0$, no $\Omega_s$ lies below the lowest rest transition. Below the first pole $U_{00}(\omega)$ is real, and
\[
\frac{dU_{00}}{d(\omega^2)}=-\sum_s\frac{g_s^2}{(\omega^2-\Omega_s^2)^2}\le0 ,
\]
so it falls, or stays constant, as $\omega$ rises from zero. Far above all poles the sum vanishes and $U_{00}\to v_{00}$: the rest electrons cannot follow. On the 10-cell ring the lowest rest transition is 2.90 eV and the lowest pole of $U$ is 3.08 eV.

\section{A two-band chain}

\textbf{Q.} Show me a case where I can follow every factor.

\textbf{A.} Take a ring of $N$ cells of unit length, with atom A at $x=R$ and atom B at $x=R+\frac12$. The on-site energies are $-\Delta$ and $+\Delta$, and the hopping to each neighbour is $-t$. With Bloch phases $e^{ikx}$ at the true positions, the off-diagonal element is $-t(e^{ik/2}+e^{-ik/2})=-2t\cos(k/2)$, so
\[
H_k=-E_k\begin{pmatrix}\cos\theta_k&\sin\theta_k\\ \sin\theta_k&-\cos\theta_k\end{pmatrix},\qquad
\begin{aligned}
E_k&=\sqrt{\Delta^2+4t^2\cos^2(k/2)},\\
\tan\theta_k&=2t\cos(k/2)/\Delta .
\end{aligned}
\]
With $c_k=\cos(\theta_k/2)$ and $s_k=\sin(\theta_k/2)$, the lower state is $u=(c_k,s_k)$ at energy $-E_k$, and the upper one is $(-s_k,c_k)$ at $+E_k$. The target is the lower band, half filled: $|k|<\pi/2$ is occupied. The upper band is empty. I use $N=4m+2$, which gives a closed shell.

A potential $\phi_be^{iqx}$ couples lower $k$ to upper $k+q$ with matrix element $\sum_bM_b\phi_b$, where
\[
M=(-c_ks_{k+q},\;s_kc_{k+q}),\qquad D=E_k+E_{k+q}.
\]
The part of the density varying as $e^{i(qx-zt)}$ has a resonant term $1/(z-D)$ from $k\to k+q$ and an antiresonant term $-1/(z+D)$ from $k\to k-q$. Since $\theta_k$ is even in $k$, relabelling $k\to-k$ gives the second term the same $M$ and $D$. The two add to $2D/(z^2-D^2)$. With two spins and the normalization $1/N$,
\begin{equation}
P_r(q,z)=\frac1N\sum_{k\,\mathrm{occ}}MM^{T}\frac{4D}{z^2-D^2}. \label{Pq}
\end{equation}
$P_d$ has the same form, with $M=(c_kc_{k+q},s_ks_{k+q})$, $D=E_k-E_{k+q}$ and $k+q$ restricted to empty states. With $K=1-v(q)P_r(q,z)$,
\[
U(q,z)=\frac{1}{\det K}\begin{pmatrix}K_{BB}&-K_{AB}\\-K_{BA}&K_{AA}\end{pmatrix}v(q).
\]
If $t\to0$, then $s_k\to0$, $M\to0$ and $U\to v$. If the target band were full, $P_d$ would vanish and $W=U$.

\textbf{Q.} That is $U$ between atoms. Which Wannier function do you use? Its phase is yours to choose.

\textbf{A.} I use the real states above:
\[
w_0(x)=\frac1N\sum_ke^{ikx}u_a(k)\quad\text{for $x$ on sublattice }a .
\]
In $\sum_{x\in a}w_0^2e^{-iqx}$ the sum over the $N$ sites fixes the second momentum to $k+q$. This leaves
\[
f_a(q)=\frac1N\sum_ku_a(k)u_a(k+q).
\]
The density of $w_R$ carries an extra $e^{-iqR}$. Since $f^TUf$ is even in $q$,
\begin{equation}
U_{0R}(z)=\frac1N\sum_q\cos(qR)\,f(q)^{T}U(q,z)f(q). \label{UR}
\end{equation}

Now multiply $u$ by a phase $e^{i\varphi(k)}$ with $\varphi$ itself periodic. (A winding phase such as $e^{ik}$ only moves the function to another cell.) In the infinite chain $x$ acts as a $k$ derivative. Because $u$ is real and normalized, $u\cdot u'=0$, so
\[
\langle x^2\rangle=\int_{-\pi}^{\pi}\frac{dk}{2\pi}\Big(\tfrac14\theta_k'^2+\varphi'^2\Big),\qquad \langle x\rangle=0 .
\]
The mean position vanishes because it is the average of $\varphi'$ up to sign. The spread is therefore smallest at $\varphi'=0$, and my choice is maximally localized. The phase $\alpha\sin k$ adds $\alpha^2/2$.

\section{Numbers}

\textbf{Q.} Choose parameters, and let me check the identity by hand.

\textbf{A.} Take $\Delta=t=1$ eV and $v=8\,e^{-j}$ eV for atoms $j$ spacings apart, summed over periodic images. This is a short-ranged model interaction, not the bare Coulomb law. With $p$ the phase per atom, its Fourier sum is proportional to $(1-e^{-2})/(1-2e^{-1}\cos p+e^{-2})>0$, so $v$ is positive definite.

At $q=\pi$ the matrices are diagonal. In $v_{AB}$ every term has $\cos(\pi j/2)$ with $j$ odd, which is zero. In $P_{AB}$ the factor $s_{k+\pi}$ is odd in $k$ and the other factors are even. For 202 cells and $z=0$, the AA elements are $v=6.09275$ eV, $P_r=-0.04493$ eV$^{-1}$ and $P_d=-4.25210$ eV$^{-1}$. Thus
\begin{align*}
U_{AA}&=\frac{6.09275}{1+6.09275\times0.04493}=4.783\ \mathrm{eV},\\
W_{AA}&=\frac{4.78338}{1+4.78338\times4.25210}=0.2242\ \mathrm{eV}.
\end{align*}
The direct route uses $P=-4.29703$ eV$^{-1}$ and gives $6.09275/(1+26.181)=0.2242$ eV.

For BB, $P_r=-0.13848$ and $P_d=-0.25795$ eV$^{-1}$ lead to $U=3.305$ and $W=1.784$ eV. Screening this $U$ with the full $P=-0.39643$ eV$^{-1}$ gives $3.30459/2.31004=1.431$ eV, 20\% below the correct $W$. In the Wannier element $W_{00}$ the same double counting gives 0.643 instead of 0.650 eV, an error of 1\%. A small error in one matrix element is thus no proof of correct counting.

\textbf{Q.} One momentum, and the same algebra on both sides. Was anything computed from the definition of $U$?

\textbf{A.} Yes. On the 10-cell ring a small static test charge with the density of $w_0$ was applied, and the Hartree potential was iterated to self-consistency. With all states available this gave $Wn^t$. With the empty target states removed it gave $Un^t$; this removes exactly $P_d$, because every occupied state of this model is a target state. The largest deviations from (\ref{defs}) were $2\times10^{-10}$ eV. Further tests compared (\ref{UR}) with real-space transition sums, and (\ref{poles}) with matrix inversion, at $z=0$ and at imaginary and complex $z$.

\textbf{Q.} Then give me the Wannier interaction.

\textbf{A.} The Wannier amplitudes are 0.905 on the home A atom and 0.296 on each adjacent B atom, so the weights are 0.819 and 0.0876. These three atoms alone give
\[
8(0.819^2+2\times0.0876^2)+4(0.819)(0.0876)\,8e^{-1}+2(0.0876)^2\,8e^{-2}\approx6.35\ \mathrm{eV},
\]
close to the full $v_{00}$. The static elements for 202 cells, in eV, are
\begin{center}
\begin{tabular}{cccc}
$R$ & $v_{0R}$ & $U_{0R}$ & $W_{0R}$\\
0 & 6.355 & 5.799 & 0.650\\
1 & 1.312 & 1.471 & 0.169\\
2 & 0.189 & 0.170 & 0.018
\end{tabular}
\end{center}

\textbf{Q.} At $R=1$ your screened $U$ is larger than $v$. That looks like a mistake.

\textbf{A.} The order $U\le v$ is a statement about matrices. It forces $U_{00}\le v_{00}$, but it does not fix the sign of an off-diagonal change. By translation symmetry the diagonal changes at $0$ and $R$ are equal, so positivity of $v-U$ requires $|U_{0R}-v_{0R}|\le v_{00}-U_{00}$. Here $0.16\le0.56$ eV. Physically, rest transitions move charge without creating any: $\sum_i\rho_i=0$ for orthogonal states. Electrons pushed out of one region raise the potential where they arrive. At $R=1$ the net effect is an increase of 0.16 eV.

\textbf{Q.} How far do these values depend on the ring and on the gauge?

\textbf{A.} With 402 cells $U_{00}$ is still 5.799 eV, but $W_{00}$ falls from 0.650 to 0.630 eV. On a closed-shell ring $P_d$ vanishes at $q=0$, because $k+q=k$ is not an empty state. The infinite metal has a finite static limit as $q\to0$. One badly screened momentum out of $N$ gives an error of order $1/N$. Moreover, at $q=2k_F=\pi$ the energies $D$ go to zero linearly at the Fermi points, so $P_d$ grows as $\log N$. Both effects sit at isolated momenta, and the static $W$ stays between $0$ and $v$, so $W_{00}$ still converges. The drift comes almost entirely from $q=0$. An error $c/N$ through the two values gives $c\approx8.3$ eV and a limit near 0.609 eV. Since $\cos(qR)=1$ at $q=0$, the same offset, about 0.041 eV for 202 cells, sits in every $W_{0R}$. It exceeds the tabulated $W_{02}$, which becomes negative, about $-0.02$ eV, on a long chain. The $W$ column therefore belongs to the given ring, not to the infinite chain.

The gauge matters more. The phase $\sin k$ raises the spread from 0.056 to 0.556 cell$^2$, by the predicted $1/2$, and lowers $U_{00}$ to 3.18 eV. The operator $U$ is unchanged. A quoted Hubbard parameter thus belongs to a definite Wannier function.

\textbf{Q.} When may I use the static value?

\textbf{A.} When the frequencies of interest lie well below the rest transitions. $E_k$ falls as $|k|$ grows to $\pi$, so in the infinite chain these start at $E_{\pi/2}+E_\pi=\sqrt3+1=2.73$ eV and end at $2E_0=2\sqrt5=4.47$ eV. At $\omega=0$, 1, 2 and 2.5 eV, $U_{00}$ is 5.80, 5.76, 5.59 and 5.32 eV. The target band is $2.24-1.00=1.24$ eV wide. At 1 eV, inside that range, $U_{00}$ is 0.7\% below its static value; at 2.5 eV it is 8\% below. The bandwidth is not the only scale, however. The interaction pushes the collective modes of $W$ above the target transitions, here up to about 2.3 eV near $q=\pi$, and the static $U$ places that mode about 0.15 eV too high.

\textbf{Q.} Could one pole replace the whole function?

\textbf{A.} At low frequency, approximately. Replace the sum by a pole at $\bar\Omega$ that reproduces the static reduction:
\[
U_{00}(\omega)\approx v_{00}-(v_{00}-U_{00}(0))\frac{\bar\Omega^2}{\bar\Omega^2-\omega^2}.
\]
The real part at 20 eV is 6.3814 eV, which is 0.0260 eV above $v_{00}$. Matching it gives $0.0260=0.5567\,\bar\Omega^2/(400-\bar\Omega^2)$ with $\bar\Omega$ in eV, so $\bar\Omega^2=10.4/0.5827=17.8$ and $\bar\Omega=4.2$ eV. The formula then predicts 5.77 eV at $\omega=1$ eV, against 5.76, but 5.50 eV at 2.5 eV, against 5.32. It fails towards the continuum because the actual poles are spread out and the terms of the nearest ones grow fastest there.

Inside the continuum $U_{00}$ is complex. With $\eta=0.1$ eV it is $4.99-0.71i$ eV at 3 eV and $7.59-1.08i$ eV at 4 eV. The real part can exceed $v_{00}$ because poles below $\omega$ contribute with positive sign. The poles are not confined to the continuum. The term $\tilde\rho^Tv\tilde\rho$ pushes some above 4.47 eV, up to 5.43 eV on the 10-cell ring, and at 5 eV the imaginary part is still $-1.11$ eV. The largest $-\mathrm{Im}\,U_{00}$ on the scanned grid is 3.1 eV, at $\omega=3.80$ eV; its height depends on $\eta$. A static Hubbard parameter discards this structure, whereas the identity (\ref{identity}) needs $U$ and $P_d$ at the same frequency as $W$. The remaining values are in the numerical output below.

\section*{Values computed for the example and the checks}
\begin{verbatim}
DELTA = 1.0 eV, hopping t = 1.0 eV
on-site v = 8.0 eV, decay length = 1.0 atom spacings
lower band: -2.2361 to -1.0000 eV
Fermi energy (infinite chain) = -1.7321 eV
Tests on 10-cell ring:
 largest error of identity = 9.6e-15 eV
 largest error of Wannier-pair closure = 1.2e-14 eV
 finite-field error: U 1.6e-10 eV, W 2.0e-10 eV
 static W00, all products = 1.4519 eV
 static W00, densities only = 1.4579 eV
 lowest rest transition = 2.9021 eV
 lowest, highest pole of U = 3.0774, 5.4323 eV
Example on 202-cell ring:
 Wannier amplitude: home A 0.9049, nearest B 0.2959, next A -0.0342
 Wannier spread = 0.0559 cell^2
Static matrices at q = pi: AA, AB, BB
 v  = 6.09275, -0.00000, 6.09275 eV
 Pr = -0.04493, 0.00000, -0.13848 1/eV
 Pd = -4.25210, -0.00000, -0.25795 1/eV
 U  = 4.78338, -0.00000, 3.30459 eV
 W  = 0.22416, -0.00000, 1.78394 eV
Static Wannier elements: v, U, W
 R = 0: 6.3554, 5.7987, 0.6501 eV
 R = 1: 1.3122, 1.4707, 0.1688 eV
 R = 2: 0.1892, 0.1697, 0.0177 eV
 402 cells: U00 = 5.7987 eV, W00 = 0.6296 eV
 W00 if U is screened by full P = 0.6426 eV
 gauge phase 1.0*sin k: spread = 0.5559 cell^2, U00 = 3.1755 eV
Rest continuum (infinite chain) starts at 2.7321 eV
Highest rest transition = 4.4721 eV
U00(omega) below the continuum, no broadening:
 omega = 0.0 eV: 5.7987 eV
 omega = 1.0 eV: 5.7591 eV
 omega = 2.0 eV: 5.5851 eV
 omega = 2.5 eV: 5.3217 eV
U00(omega + i*eta), eta = 0.1 eV: real, imaginary part
 omega = 3.0 eV: 4.9864, -0.7139 eV
 omega = 4.0 eV: 7.5941, -1.0827 eV
 omega = 5.0 eV: 5.8640, -1.1148 eV
 omega = 6.0 eV: 7.1774, -0.1049 eV
 omega = 8.0 eV: 6.5891, -0.0091 eV
 omega = 20.0 eV: 6.3814, -0.0003 eV
Largest -Im U00 = 3.132 eV at omega = 3.80 eV (grid 0.05 eV)
\end{verbatim}
